# Height limit of a cylindrical solder bridge at fixed volume: verification in Python

```python
"""Stability of a cylindrical liquid bridge pinned on two equal circular pads.

Result under test: without gravity and at fixed volume, the cylinder of radius R
and height L is a strict local minimum of surface energy only for L < 2 pi R.
Symbols (lengths in units of R unless stated):
  a = r^2 squared local radius, t = 2z/L in [-1, 1], m = angular mode number
  e = amplitude of a along sin(pi t), Bo = rho g R^2 / gamma (Bond number)
  h = pad mismatch, lower radius 1+h and upper radius 1-h
  v = liquid volume divided by pi R^2 L
"""
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.constants import g
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq, minimize_scalar

pi = np.pi
N = 10
t, w = leggauss(40)
theta = 2 * pi * np.arange(16) / 16
# Polynomial shapes that vanish at both pinned edges
polys = [Legendre.basis(n) for n in range(N)]
phi = np.array([(1 - t**2) * p(t) for p in polys])
dphi = np.array([-2 * t * p(t) + (1 - t**2) * p.deriv()(t) for p in polys])


def area(a, a_t, a_theta, L):
    """Full lateral area of the surface r^2 = a(theta, t)."""
    density = np.sqrt(a + a_t**2 / L**2 + a_theta**2 / (4 * a))
    return 2 * pi * np.mean(density @ w) * L / 2


def lowest_eigenvalue(L, m=0, fixed_volume=True, a0=1.0 + 0 * t, a0_t=0 * t):
    """Lowest eigenvalue of the numerical second derivative of the full area."""
    cosm = np.cos(m * theta)[:, None]
    sinm = np.sin(m * theta)[:, None]

    def trial_area(c):
        s = c @ phi
        return area(a0 + cosm * s, a0_t + cosm * (c @ dphi), -m * sinm * s, L)

    step = 1e-3
    unit = step * np.eye(N)
    H = np.zeros((N, N))
    for i in range(N):
        for j in range(i + 1):
            p, q = unit[i], unit[j]
            H[i, j] = H[j, i] = (trial_area(p + q) - trial_area(p - q)
                                 - trial_area(q - p) + trial_area(-p - q)) / (4 * step**2)
    M = (phi * w) @ phi.T * (L / 2) * 2 * pi * np.mean(cosm**2)
    if m == 0 and fixed_volume:
        Z = null_space((phi @ w)[None, :])
        H, M = Z.T @ H @ Z, Z.T @ M @ Z
    return eigh(H, M, eigvals_only=True)[0]


def newton(equations, x):
    """Newton iteration; the Jacobian is exact to rounding (complex step)."""
    x = np.array(x, dtype=float)
    for _ in range(40):
        F = equations(x)
        if np.max(np.abs(F)) < 1e-13:
            break
        J = np.empty((len(x), len(x)))
        for k in range(len(x)):
            shifted = x.astype(complex)
            shifted[k] += 1e-30j
            J[:, k] = np.imag(equations(shifted)) / 1e-30
        x = x - np.linalg.solve(J, F)
    assert np.max(np.abs(equations(x))) < 1e-10
    return x


def profile(c, h):
    return (1 - h * t)**2 + c @ phi, -2 * h * (1 - h * t) + c @ dphi


def balance(c, multiplier, L, Bo, h, v):
    """Stationarity of area plus gravity energy at given volume, and the volume."""
    a, a_t = profile(c, h)
    q = np.sqrt(a + a_t**2 / L**2)
    force = (L / 2) * (phi @ (w / (2 * q)) + dphi @ (w * a_t / (L**2 * q)))
    force = force + Bo * L**2 / 8 * (phi @ (w * t)) - multiplier / 2 * (phi @ w)
    return np.append(force, 0.5 * (w @ a) - v)


def branch(e, Bo=0.0, h=0.0, v=1.0):
    """Equilibrium with prescribed amplitude e; its height is an unknown."""
    guess_s = e * np.sin(pi * t) + (v - 1) * (1 + np.cos(pi * t))
    c0 = np.linalg.lstsq(phi.T, guess_s, rcond=None)[0]
    # Small-amplitude estimate of the height, used only as a starting point
    x0 = 3 * e**2 / 16 + 2 * (Bo + h / pi) / abs(e) - (v - 1) / 2
    L0 = 2 * pi * (1 - x0)

    def equations(x):
        a, _ = profile(x[:N], h)
        return np.append(balance(x[:N], x[N], x[N + 1], Bo, h, v),
                         w @ (a * np.sin(pi * t)) - e)

    x = newton(equations, np.concatenate([c0, [L0 / 2, L0]]))
    a, a_t = profile(x[:N], h)
    return x[N + 1], a, a_t


def fold(Bo=0.0, h=0.0, v=1.0):
    """Largest height on the branch of bridges with more liquid at the bottom."""
    centre = (16 * (Bo + h / pi) / 3)**(1 / 3)
    best = minimize_scalar(lambda e: -branch(e, Bo, h, v)[0],
                           bounds=(-2 * centre, -0.5 * centre), method="bounded",
                           options={"xatol": 1e-6})
    # The maximum must lie inside the searched range, not at its edge
    assert -1.9 * centre < best.x < -0.55 * centre
    L, a, a_t = branch(best.x, Bo, h, v)
    # At the end of the stable branch the constrained second variation vanishes
    assert abs(lowest_eigenvalue(L, a0=a, a0_t=a_t)) < 2e-4
    Ls, a_s, a_ts = branch(best.x / 2, Bo, h, v)
    assert lowest_eigenvalue(Ls, a0=a_s, a0_t=a_ts) > 1e-3
    return L, best.x


# Thresholds from the full area functional
L_volume = brentq(lowest_eigenvalue, 4, 9, xtol=1e-7)
L_pressure = brentq(lambda L: lowest_eigenvalue(L, fixed_volume=False), 2, 5, xtol=1e-7)
assert abs(L_volume - 2 * pi) < 1e-3
assert abs(L_pressure - pi) < 1e-3

# Spectrum of the second variation, including non-axisymmetric shapes
for L in (5.0, 7.5):
    assert abs(lowest_eigenvalue(L) - ((2 * pi / L)**2 - 1) / 4) < 2e-4
    for m in (1, 2):
        assert abs(lowest_eigenvalue(L, m) - ((pi / L)**2 + m**2 - 1) / 4) < 2e-4
eig_m1 = lowest_eigenvalue(7.5, 1)


def modulation_area_change(L, e):
    """Area change of a = 1 + e sin(pi t), which keeps the volume exactly."""
    return (area(1 + e * np.sin(pi * t), e * pi * np.cos(pi * t), 0 * t, L)
            - 2 * pi * L)


# Fourth-order energy at the marginal height
quartic = modulation_area_change(2 * pi, 0.1) / (4 * pi**2 * 0.1**4)
assert abs(quartic / (-3 / 256) - 1) < 0.02

# Deformed equilibria exist below the limit: subcritical branch
kappa = (1 - branch(-0.1)[0] / (2 * pi)) / 0.1**2
assert abs(kappa / (3 / 16) - 1) < 0.03

# Linear effect of the volume on the limiting height
slope = (branch(-0.02, v=1.01)[0] - branch(-0.02, v=0.99)[0]) / (0.02 * 2 * pi)
assert abs(slope - 0.5) < 0.01


# Pull between pads: derivative of equilibrium area at fixed liquid volume
def equilibrium_area(L, volume_over_pi):
    v = volume_over_pi / L
    x = newton(lambda y: balance(y[:N], y[N], L, 0.0, 0.0, v),
               np.append(np.zeros(N), L / 2))
    a, a_t = profile(x[:N], 0.0)
    return area(a, a_t, 0 * t, L)


pull = (equilibrium_area(4.01, 4.0) - equilibrium_area(3.99, 4.0)) / 0.02
assert abs(pull - pi) < 2e-3

# Worked example: rough typical values for a molten tin-rich flip-chip joint
R = 50e-6
gamma = 0.5
rho = 7000.0
dgamma_dT = 1e-4
delta_T = 1.0
mismatch = 0.01
v_low = 0.95
chip_side, chip_thick, chip_rho, joints = 10e-3, 0.5e-3, 2330.0, 1000
L_max = 2 * pi * R
Bo = rho * g * R**2 / gamma
Bo_thermal = R * (dgamma_dT * delta_T / L_max) / gamma


def reduction_law(bond):
    return 9 / 16 * (16 * bond / 3)**(2 / 3)


L_grav, e_grav = fold(Bo=Bo)
L_equiv, _ = fold(h=pi * Bo)
L_mis, _ = fold(h=mismatch)
L_thermal, _ = fold(Bo=Bo + Bo_thermal)
L_vol = branch(-0.02, v=v_low)[0]
L_all, e_all = fold(Bo=Bo + Bo_thermal, h=mismatch, v=v_low)
x_grav = 1 - L_grav / (2 * pi)
x_equiv = 1 - L_equiv / (2 * pi)
assert abs(x_grav / reduction_law(Bo) - 1) < 0.05
assert abs(x_equiv / reduction_law(Bo) - 1) < 0.05
assert L_all < min(L_grav, L_mis, L_vol, L_thermal) < 2 * pi

um = 1e6
print(f"Numerical limit, fixed volume: L/R = {L_volume:.5f} (2 pi = {2*pi:.5f})")
print(f"Numerical limit, fixed pressure: L/R = {L_pressure:.5f} (pi = {pi:.5f})")
print(f"Lowest m=1 eigenvalue at L/R=7.5: {eig_m1:.5f} (units 1/R^3)")
print(f"Marginal quartic coefficient: {quartic:.6f} (-3/256 = {-3/256:.6f})")
print(f"Branch coefficient x/e^2: {kappa:.5f} (3/16 = {3/16:.5f})")
print(f"Relative limit shift per relative volume excess: {slope:.4f}")
print(f"Pull between pads: {pull:.5f} gamma R")
print(f"Pad radius R = {R*um:.1f} um")
print(f"Surface tension gamma = {gamma:.2f} N/m (rough)")
print(f"Liquid density rho = {rho:.0f} kg/m^3 (rough)")
print(f"Limiting height 2 pi R = {L_max*um:.2f} um = {L_max*1e3:.4f} mm")
print(f"Solder volume at the limit = {pi*R**2*L_max*1e12:.3f} nL")
print(f"Capillary pressure gamma/R = {gamma/R/1e3:.2f} kPa")
print(f"Holding force pi R gamma = {pi*R*gamma*um:.2f} uN per joint")
chip_weight = chip_side**2 * chip_thick * chip_rho * g / joints
print(f"Chip: side {chip_side*1e3:.1f} mm, thickness {chip_thick*1e3:.2f} mm, "
      f"density {chip_rho:.0f} kg/m^3, {joints} joints")
print(f"Chip weight per joint = {chip_weight*um:.3f} uN")
print(f"Capillary time sqrt(rho R^3/gamma) = {np.sqrt(rho*R**3/gamma)*um:.1f} us")
amplitude = 0.1
print(f"Modulation amplitude e = {amplitude:.2f} (of squared radius)")
for height in (280e-6, 340e-6):
    L = height / R
    full = modulation_area_change(L, amplitude)
    law = pi * L * amplitude**2 / 8 * ((2 * pi / L)**2 - 1)
    assert abs(full / law - 1) < 0.03
    scale = gamma * R**2 * 1e12
    print(f"Height {height*um:.0f} um: energy change {full*scale:.3f} pJ "
          f"(quadratic law {law*scale:.3f} pJ)")
print(f"Bond number Bo = {Bo:.3e}")
print(f"Gravity: limit {L_grav*R*um:.2f} um, reduction {100*x_grav:.3f} % "
      f"(law {100*reduction_law(Bo):.3f} %)")
print(f"Gravity: amplitude e at end of stable branch = {e_grav:.4f}")
print(f"Mismatch h = pi Bo: reduction {100*x_equiv:.3f} %")
print(f"Pad radii {R*(1+mismatch)*um:.1f} and {R*(1-mismatch)*um:.1f} um: "
      f"limit {L_mis*R*um:.2f} um, reduction {100*(1-L_mis/(2*pi)):.2f} %")
print(f"Mismatch law for these pads: {100*reduction_law(mismatch/pi):.2f} %")
print(f"Volume {100*(1-v_low):.1f} % low: limit {L_vol*R*um:.2f} um, "
      f"reduction {100*(1-L_vol/(2*pi)):.2f} %")
print(f"Upper pad hotter by {delta_T:.1f} K, |dgamma/dT| = {dgamma_dT*1e3:.2f} "
      f"mN/(m K) (rough)")
print(f"Thermal effective Bond number = {Bo_thermal:.3e}")
print(f"Gravity plus thermal: limit {L_thermal*R*um:.2f} um")
print(f"All four together: limit {L_all*R*um:.2f} um, "
      f"reduction {100*(1-L_all/(2*pi)):.2f} %")
print(f"All four together: amplitude e at end of stable branch = {e_all:.4f}")
print("verified")
```

It prints:

```
Numerical limit, fixed volume: L/R = 6.28318 (2 pi = 6.28319)
Numerical limit, fixed pressure: L/R = 3.14159 (pi = 3.14159)
Lowest m=1 eigenvalue at L/R=7.5: 0.04387 (units 1/R^3)
Marginal quartic coefficient: -0.011768 (-3/256 = -0.011719)
Branch coefficient x/e^2: 0.18818 (3/16 = 0.18750)
Relative limit shift per relative volume excess: 0.5001
Pull between pads: 3.14158 gamma R
Pad radius R = 50.0 um
Surface tension gamma = 0.50 N/m (rough)
Liquid density rho = 7000 kg/m^3 (rough)
Limiting height 2 pi R = 314.16 um = 0.3142 mm
Solder volume at the limit = 2.467 nL
Capillary pressure gamma/R = 10.00 kPa
Holding force pi R gamma = 78.54 uN per joint
Chip: side 10.0 mm, thickness 0.50 mm, density 2330 kg/m^3, 1000 joints
Chip weight per joint = 1.142 uN
Capillary time sqrt(rho R^3/gamma) = 41.8 us
Modulation amplitude e = 0.10 (of squared radius)
Height 280 um: energy change 7.064 pJ (quadratic law 7.116 pJ)
Height 340 um: energy change -4.944 pJ (quadratic law -4.881 pJ)
Bond number Bo = 3.432e-04
Gravity: limit 311.55 um, reduction 0.829 % (law 0.842 %)
Gravity: amplitude e at end of stable branch = -0.1212
Mismatch h = pi Bo: reduction 0.841 %
Pad radii 50.5 and 49.5 um: limit 302.51 um, reduction 3.71 %
Mismatch law for these pads: 3.72 %
Volume 5.0 % low: limit 306.02 um, reduction 2.59 %
Upper pad hotter by 1.0 K, |dgamma/dT| = 0.10 mN/(m K) (rough)
Thermal effective Bond number = 3.183e-05
Gravity plus thermal: limit 311.40 um
All four together: limit 293.76 um, reduction 6.49 %
All four together: amplitude e at end of stable branch = -0.2542
verified
```
